# Fixed-point iteration and conjugate gradients for the linearized Boltzmann equation

One way to solve the linearized Boltzmann equation is to start from the relaxation-time solution, feed it into the in-scattering term, and repeat until the conductivity stops changing. In the electron–phonon model of Section 8, at 3 K, the rule "stop when the conductivity changes by less than $10^{-3}$ per step" ends the loop after 580 steps with a conductivity that is 37% too low, and the stopping test itself does not signal the fault. Reaching a relative error of $10^{-6}$ takes 7967 steps, while conjugate gradients (CG) on the same matrix take 6. For three-phonon collisions the loop can also diverge: in the triad of Section 11 the error grows by a factor 1.82 per step. Both failures are properties of the spectrum of one real symmetric matrix.

The statement that the spectral radius of the iteration tends to one when forward or momentum-conserving scattering dominates needs three qualifications. Over all states the radius is at least one whenever a quantity is conserved (exactly one for one-body scattering), so only the part of the spectrum excited by the drive counts. For collisions among three or four particles the radius can exceed one. And the gain from CG is not always a square root of the iteration count: it depends on whether one slow mode or a ladder of them is excited.

## 1. The linear system

The system is homogeneous, in a steady state, without magnetic field, and discretized into states $i=1,\dots,N$ with occupations $n_i$. Let $\eta=+1$ for bosons and $\eta=-1$ for fermions. A collision event $a$ takes a set of incoming states into a set of outgoing states. Microscopic reversibility gives the forward and the reverse event the same strength $G_a\ge 0$, so the net rate is

$$R_a=G_a\Big[\prod_{\rm in} n\prod_{\rm out}(1+\eta n)-\prod_{\rm out} n\prod_{\rm in}(1+\eta n)\Big].$$

Define the vector $u_a$ with entry $+1$ on each incoming and $-1$ on each outgoing state (a state that occurs twice gets $\pm2$). One net forward event removes a particle from each incoming state, so $\dot n_i|_{\rm coll}=-\sum_a u_{ai}R_a$.

Set $\psi_i=\ln[n_i/(1+\eta n_i)]$. Pulling the factor $1+\eta n$ of every participating state out of the bracket gives

$$R_a=G_a\prod_{\rm all}(1+\eta n)\,\big[e^{\sum_{\rm in}\psi}-e^{\sum_{\rm out}\psi}\big].$$

In equilibrium $\psi_i^0=-(\varepsilon_i-\mu)/k_BT$, with $\mu=0$ for phonons. Energy conservation, and number conservation for the fermions, make the two exponents equal, so the bracket vanishes. To first order only the bracket needs to be varied, because the variation of the prefactor multiplies zero. Since $d\psi/dn=1/n-\eta/(1+\eta n)=1/[n(1+\eta n)]$, the parametrization

$$n_i=n_i^0+n_i^0(1+\eta n_i^0)\chi_i$$

gives $\delta\psi_i=\chi_i$, and

$$\delta R_a=P_a\,u_a^{T}\chi,\qquad P_a=G_a\prod_{\rm in} n^0\prod_{\rm out}(1+\eta n^0).$$

$P_a$ is the equilibrium rate of the event in either direction. Particles of a bath held in equilibrium enter $P_a$ but have $\chi=0$ and are left out of $u_a$. The linearized collision term is $-\Omega\chi$ with

$$\Omega=\sum_a P_a\,u_au_a^{T},\qquad x^{T}\Omega x=\sum_aP_a(u_a^{T}x)^2\ge0. \tag{1}$$

$\Omega$ is symmetric and positive semidefinite. A vector $x$ is a null vector exactly when $u_a^Tx=0$ for every event, that is, when $x$ is a collision invariant. This form was checked by central finite differences of the nonlinear collision term, for fermions in a phonon bath and for a three-phonon event. The symmetry belongs to the variable $\chi$. In terms of $\delta n_i$ the matrix is $\Omega_{ij}/[n_j^0(1+\eta n_j^0)]$, which is not symmetric, and CG must not be applied to it.

For electrons of charge $-e$ in a field $E$ along $x$, $\hbar\dot k_x=-eE$, and the steady state reads $-eE\,v_{x}\,\partial n^0/\partial\varepsilon=-\Omega\chi$. With $\partial n^0/\partial\varepsilon=-n^0(1-n^0)/k_BT$ this becomes $\Omega\chi=-(eE/k_BT)\,b$, where $b_i=n_i^0(1-n_i^0)v_{xi}$. Writing $\chi=-(eE/k_BT)\tilde\chi$, the current density in volume $V$ is $j=-(e/V)\,b^T\chi=(e^2E/k_BTV)\,b^T\tilde\chi$. For phonons in a temperature gradient, $v_x\,(\partial n^0/\partial T)\,\partial_xT=-\Omega\chi$ with $\partial n^0/\partial T=n^0(1+n^0)\,x/T$ and $x=\hbar\omega/k_BT$. Then $b_i=n_i^0(1+n_i^0)x_iv_{xi}$, $\chi=-(\partial_xT/T)\tilde\chi$, and the heat flux is $(k_BT/V)\,b^T\chi=-(k_B/V)\,b^T\tilde\chi\,\partial_xT$. Dropping the tilde and the prefactors, both problems are

$$\Omega\chi=b,\qquad \sigma=b^{T}\chi. \tag{2}$$

If $\Omega x=0$, then $x^Tb=x^T\Omega\chi=0$ is needed for a solution to exist. For particle number and energy this holds because $b$ is odd under $k\to-k$ and these invariants are even. If momentum $p$ is conserved by every event and $b^Tp\ne0$, $b$ overlaps a null vector and there is no steady state. In a compensated system of electrons and holes $b^Tp$ vanishes, and a steady state can exist. From here on energies are in units of $k_BT$ unless stated, and only ratios of rates appear, so eigenvalues and step counts are dimensionless.

## 2. The fixed-point scheme and its symmetric form

Split $\Omega=D-K$ with $D$ diagonal and positive (out-scattering) and $K$ the in-scattering matrix. $D$ is either the diagonal of $\Omega$ or larger than it, when a quadrature puts a self-scattering term $i\to i$ into both $D$ and $K$. The scheme is

$$\chi_{n+1}=D^{-1}(b+K\chi_n),\qquad\chi_0=0,$$

and $\chi_1=D^{-1}b$ is the relaxation-time approximation (RTA). Multiply by $D^{1/2}$ and define

$$y=D^{1/2}\chi,\qquad c=D^{-1/2}b,\qquad A=D^{-1/2}\Omega D^{-1/2}.$$

Because $D^{-1/2}KD^{-1/2}=I-A$, the scheme becomes

$$y_{n+1}=c+(I-A)y_n=y_n+r_n,\qquad r_n=c-Ay_n, \tag{3}$$

the system is $Ay=c$, and $\sigma=c^Ty$. The iteration matrix $D^{-1}K=D^{-1/2}(I-A)D^{1/2}$ is not symmetric, but it is similar to $I-A$. Its eigenvalues $\mu_k=1-\lambda_k$ are therefore real, where $Av_k=\lambda_kv_k$ with orthonormal $v_k$. A nonsymmetric diagonalization of $D^{-1}K$ in the model of Section 8 at 6 K gave real parts equal to $1-\lambda_k$ within $10^{-6}$.

The range of $\lambda$ follows from the number of states per event. Let every $u_a$ have at most $m$ nonzero entries. The Cauchy–Schwarz inequality for a sum of $m$ terms gives $(u_a^Tx)^2\le m\sum_iu_{ai}^2x_i^2$. Summing with weights $P_a$, and using $\Omega_{ii}=\sum_aP_au_{ai}^2\le D_i$,

$$x^T\Omega x\le m\,x^TDx\quad\Longrightarrow\quad 0\le\lambda_k\le m,\qquad 1-m\le\mu_k\le1. \tag{4}$$

For one-body scattering (impurities, or a bath), $m=2$ and $|\mu|\le1$. If every event moves a particle from one state to another, so that particle number is conserved, then $u_a=e_i-e_j$, $D_i=\sum_jP_{ij}$, $K_{ij}=P_{ij}$, and the rows of $D^{-1}K$ sum to one. The constant vector then has $\mu=1$ and the full spectral radius equals one for any such scattering law. A bath that absorbs and emits the particles adds events with $u_a=e_i$, and the radius can then be below one. For three-phonon events $m=3$ and $\mu$ may reach $-2$. For electron–electron events $m=4$ and $\mu$ may reach $-3$.

## 3. Convergence of the fixed-point scheme

Let $c_k=v_k^Tc$ and call a mode excited if $c_k\ne0$. By solvability, null modes are not excited. The solution orthogonal to the null space is $y=\sum_k(c_k/\lambda_k)v_k$, and $\sigma=\sum_kc_k^2/\lambda_k$, both over excited modes. The share of mode $k$ in the conductivity is $w_k=c_k^2/(\lambda_k\sigma)$, with $\sum_kw_k=1$. Subtracting (3) from $y=y+(c-Ay)$ shows that the error $e_n=y-y_n$ obeys $e_{n+1}=e_n-Ae_n$, because $r_n=Ae_n$. With $e_0=y$, $e_n=\sum_k\mu_k^n(c_k/\lambda_k)v_k$. Two measures of error follow, with $\|e\|_A^2=e^TAe$ and $\|y\|_A^2=y^Tc=\sigma$:

$$\frac{\sigma-\sigma_n}{\sigma}=\sum_kw_k\mu_k^{\,n},\qquad \mathrm{err}_n^2\equiv\frac{\|e_n\|_A^2}{\|y\|_A^2}=\sum_kw_k\mu_k^{\,2n}, \tag{5}$$

where $\sigma_n=c^Ty_n=b^T\chi_n$. The first comes from $c^Te_n$, the second from $e_n^TAe_n=\sum_k\lambda_k\mu_k^{2n}c_k^2/\lambda_k^2$.

Let $\lambda_1$ be the smallest excited eigenvalue, $w_1$ the total weight of its eigenspace, $\lambda_2$ the next excited eigenvalue, and $\lambda_{\max}$ the largest eigenvalue of $A$. The largest is taken over the whole matrix, because rounding errors seed any mode with $|\mu|>1$ and it then grows, whereas a seeded mode with $|\mu|\le1$ stays at rounding level. The relevant radius is

$$\rho=\max(1-\lambda_1,\ \lambda_{\max}-1), \tag{6}$$

and the scheme converges if $\lambda_{\max}<2$. All terms of the second sum in (5) are non-negative, so $w_1(1-\lambda_1)^{2n}\le\mathrm{err}_n^2\le\rho^{2n}$. For $\lambda_1<1$ and $\rho<1$, the first step $n_J$ with $\mathrm{err}_n\le\epsilon$ therefore satisfies

$$\frac{\ln(\sqrt{w_1}/\epsilon)}{|\ln(1-\lambda_1)|}\le n_J\le\left\lceil\frac{\ln(1/\epsilon)}{|\ln\rho|}\right\rceil. \tag{7}$$

If $\lambda_{\max}-1\le1-\lambda_1$, then $\rho=1-\lambda_1$ and the two bounds differ, apart from the rounding up, by $\ln(1/\sqrt{w_1})/|\ln\rho|$. This is a small fraction of $n_J$ when $|\ln w_1|\ll\ln(1/\epsilon)$, in particular when $c_1^2/\lambda_1$ dominates the sum for $\sigma$. For $\lambda_1\ll1$ one then has $n_J\approx\ln(1/\epsilon)/\lambda_1$. The physical picture is that step $n$ follows a carrier through $n$ collisions: (3) sums to $y_n=\sum_{j<n}(I-A)^jc$, and the current survives about $1/\lambda_1$ collisions.

False convergence follows from the first formula in (5). Suppose that $\mu_1=1-\lambda_1$ has the largest modulus among the excited modes. Once the other modes have died out, $\sigma-\sigma_n=\sigma w_1\mu_1^n$, and the change per step is $\sigma_{n+1}-\sigma_n=\sigma w_1\mu_1^n(1-\mu_1)$. Hence

$$\sigma-\sigma_n\approx\frac{\sigma_{n+1}-\sigma_n}{\lambda_1}. \tag{8}$$

Let $f=(\sigma-\sigma_n)/\sigma$. A rule that stops when $(\sigma_{n+1}-\sigma_n)/\sigma_n=\tau$ stops at $\lambda_1f/(1-f)=\tau$, that is at $f=\tau/(\lambda_1+\tau)$. The tolerance $\tau$ means something only if $\tau\ll\lambda_1$. A small residual misleads in the same way, because $e_n=A^{-1}r_n$ carries the factor $1/\lambda_1$.

Damping replaces (3) by $y_{n+1}=y_n+\omega r_n$, with factors $1-\omega\lambda_k$. The function $|1-\omega\lambda|$ is convex in $\lambda$, so its maximum lies at an end of $[\lambda_1,\lambda_{\max}]$. The value $1-\omega\lambda_1$ falls with $\omega$ and $\omega\lambda_{\max}-1$ rises, so the best choice makes them equal:

$$\omega=\frac{2}{\lambda_1+\lambda_{\max}},\qquad\rho_\omega=\frac{\lambda_{\max}-\lambda_1}{\lambda_{\max}+\lambda_1}=\frac{\kappa-1}{\kappa+1},\qquad\kappa=\frac{\lambda_{\max}}{\lambda_1}. \tag{9}$$

By (4), any $\omega<2/m$ is safe without knowledge of the spectrum. Damping removes divergence, and it helps when strong backscattering pushes $\mu$ towards $-1$. It does not remove slowness, since $|\ln\rho_\omega|\approx2/\kappa$ and the count stays proportional to $1/\lambda_1$.

## 4. Why $\lambda_1$ becomes small

Consider the symmetry sector of the drive, for instance functions that transform like $v_x$, and assume that its lowest mode is excited, as it is unless $c_1$ vanishes by accident. Any vector $p$ in this sector gives a unit vector $\hat p=D^{1/2}p/\|D^{1/2}p\|=\sum_ka_kv_k$ with $\sum_k a_k^2=1$, and

$$R[p]\equiv\frac{p^T\Omega p}{p^TDp}=\hat p^TA\hat p=\sum_ka_k^2\lambda_k\ge\lambda_1. \tag{10}$$

An upper bound on $\lambda_1$ is a lower bound $1-R$ on $\rho$. Take $p$ to be a momentum component, provided that it lies in the sector of the drive. It does not for the electronic heat current in a model with particle–hole symmetry, where the drive is odd in energy about the Fermi level; (10) then does not apply to momentum.

Forward scattering. For one-body events, (1) gives $p^T\Omega p=\tfrac12\sum_{ij}P_{ij}(p_i-p_j)^2$, where the factor $\tfrac12$ undoes the double counting of pairs. On an isotropic Fermi surface the three Cartesian components give the same quotient, so numerators and denominators may be summed over them. With $|k-k'|^2=2k^2(1-\cos\theta)$ for scattering angle $\theta$, the numerator is $k^2\sum_{ij}P_{ij}(1-\cos\theta_{ij})$ and the denominator is $k^2\sum_iD_i=k^2\sum_{ij}P_{ij}$. Thus $R=\langle1-\cos\theta\rangle$, the ratio of the transport rate to the total rate, which is $\langle\theta^2\rangle/2$ for small angles.

Momentum-conserving scattering. Write $\Omega=\Omega_N+\Omega_R$, with $\Omega_Np=0$ for the normal events. Then $R=p^T\Omega_Rp/p^TDp$: the numerator contains only resistive events, while the denominator contains all of them.

How close $R$ is to $\lambda_1$ depends on the gap. No eigenvalue of the sector lies strictly between $\lambda_1$ and $\lambda_2$, so $\sum_ka_k^2(\lambda_k-\lambda_1)(\lambda_k-\lambda_2)\ge0$. With the residual $s=A\hat p-R\hat p$ one has $\|s\|^2=\sum_ka_k^2\lambda_k^2-R^2$, and the inequality expands to $\|s\|^2+R^2-(\lambda_1+\lambda_2)R+\lambda_1\lambda_2\ge0$. The last three terms equal $(R-\lambda_1)(R-\lambda_2)$, so for $R<\lambda_2$

$$0\le R-\lambda_1\le\frac{\|s\|^2}{\lambda_2-R}. \tag{11}$$

If the momentum-relaxing part has a small strength $\delta$, then $A\hat p$, $R$ and $s$ are of order $\delta$. When $\lambda_2$ stays finite, $R-\lambda_1=O(\delta^2)$ and $R$ is asymptotically exact. When $\lambda_2$ is itself of order $\delta$, (11) allows a finite relative error, and Section 9 shows one.

The same trial vector bounds the conductivity. The Cauchy–Schwarz inequality in the inner product defined by $\Omega$ gives $(b^Tp)^2=(\chi^T\Omega p)^2\le(\chi^T\Omega\chi)(p^T\Omega p)$, and $\chi^T\Omega\chi=\sigma$, so

$$\sigma\ge\sigma_{\rm trial}=\frac{(b^Tp)^2}{p^T\Omega p}. \tag{12}$$

The convergence of the fixed-point scheme is now tied to the spectrum of $A$: a small excited $\lambda_1$ makes it slow and its stopping test misleading, and $\lambda_{\max}>2$ makes it diverge. It remains to derive conjugate gradients, bound their step count, and test both methods on models.
